# Polarized A, B and C transition strengths in quasi-cubic wurtzite GaN

## Problem

The three highest valence doublets of wurtzite GaN at the zone centre give rise to the transitions A, B and C, named in order of increasing photon energy. Find their energies and their strengths for light polarized parallel and perpendicular to the hexagonal axis $c$, which is taken as $z$.

The valence states are built from three orbitals $X,Y,Z$, which transform like the coordinates, times a spin. The orbitals carry an effective angular momentum $L=1$. In the quasi-cubic Hopfield model the electron energy is

$$
H=\Delta_{cr}L_z^2+\frac{\Delta_{so}}{3}\,\mathbf L\cdot\boldsymbol\sigma ,\qquad \Delta_{so}>0 .
$$

Here $\mathbf L$ is in units of $\hbar$ and $\boldsymbol\sigma$ are the Pauli matrices. The crystal field $\Delta_{cr}$ raises $X$ and $Y$ above $Z$ if it is positive. "Quasi-cubic" means that a single constant describes the spin-orbit coupling along and across the axis. The interband momentum is also assumed to have the same size $P$ for all polarizations.

Use the rough typical values $\Delta_{cr}=10$ meV, $\Delta_{so}=17$ meV and an A transition at 3.50 eV (a low-temperature value). The conduction state is an orbital $S$, invariant under the rotations and mirrors of the crystal, times a spin. For polarization $\mathbf e$, define the strength of a valence doublet as

$$
f(\mathbf e)=\frac{1}{2|P|^2}\sum_{v\in\text{doublet}}\ \sum_{s=\uparrow,\downarrow}
|\langle S s|\mathbf e\cdot\mathbf p|v\rangle|^2 .
$$

The factor $1/2$ makes the three strengths add up to one for each polarization, as shown below.

## First estimate by scaling

Strengths are dimensionless, so within the model they depend on the ratio $\Delta_{cr}/\Delta_{so}$ alone. Here it is about 0.6, so neither term is a small perturbation of the other.

Consider first a state with orbital and spin moments both along $+z$. No other state has the same total $J_z=3/2$, so it stays pure. It contains $X$ and $Y$ but no $Z$, and therefore absorbs perpendicular light only. It and its time-reversed partner hold half of the $X,Y$ character, which gives strengths $1/2$ and 0.

The other half of the $X,Y$ character has spin opposite to the orbital moment. Its energy is $\Delta_{cr}-\Delta_{so}/3\approx4.3$ meV above that of $Z$. Spin-orbit coupling, of order $\Delta_{so}/3\approx5.7$ meV, mixes the two. Two degenerate levels with this coupling would separate by $2\Delta_{so}/3\approx11$ meV, well above the initial 4.3 meV. The simplest guess is equal mixing:

- perpendicular strengths of A, B, C: $1/2,\ 1/4,\ 1/4$;
- parallel strengths of A, B, C: $0,\ 1/2,\ 1/2$;
- B–C splitting: about 11 meV.

The estimate assumes that A is the pure state and drops numerical factors in the coupling. Both points need the full solution.

## Exact solution of the model

### Which momentum matrix elements survive

Let $M_{ij}=\langle S|p_i|X_j\rangle$. A threefold rotation about $c$ turns $(p_x,p_y)$ and $(X,Y)$ in the same way and leaves $S$, $Z$ and $p_z$ unchanged.

The elements $M_{xZ},M_{yZ}$ form an in-plane vector that must be unchanged by a rotation through $120^\circ$, so they vanish. The same holds for $M_{zX},M_{zY}$. The remaining in-plane $2\times2$ block commutes with the rotation, hence has the form

$$
\begin{pmatrix}a&b\\-b&a\end{pmatrix}.
$$

The mirror $y\to-y$ changes the sign of $b$, so $b=0$. Thus $M_{xX}=M_{yY}$, while $M_{zZ}$ is an independent number. Setting $M_{xX}=M_{zZ}=P$ is an assumption of the model and does not follow from hexagonal symmetry.

### The blocks of the Hamiltonian

Use the states

$$
|{\pm1}\rangle=\mp\frac{X\pm iY}{\sqrt2},\qquad |0\rangle=Z .
$$

With $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,

$$
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
$$

The last two terms exchange one unit of angular momentum between orbit and spin, so $J_z$ is conserved.

For $|1\uparrow\rangle$, $L_+$ and $\sigma_+$ both give zero. Only diagonal terms remain, with $L_z^2=1$ and $L_z\sigma_z=1$:

$$
E_9=\Delta_{cr}+\frac{\Delta_{so}}3 .
$$

Its partner $|{-1}\downarrow\rangle$ has the same energy. This doublet is called $\Gamma_9$.

For $J_z=1/2$ the states are $|1\downarrow\rangle$ and $|0\uparrow\rangle$. The first has $L_z^2=1$ and $L_z\sigma_z=-1$; the second has zero for both. Since $L_+|0\rangle=\sqrt2|1\rangle$ and $\sigma_-|\uparrow\rangle=|\downarrow\rangle$, the block is

$$
\begin{pmatrix}d&t\\t&0\end{pmatrix},\qquad
d=\Delta_{cr}-\frac{\Delta_{so}}3,\qquad
t=\frac{\sqrt2\,\Delta_{so}}3 .
$$

The states $|{-1}\uparrow\rangle$ and $|0\downarrow\rangle$ give the same matrix for $J_z=-1/2$, as time reversal requires. The two resulting doublets are of type $\Gamma_7$.

### Energies and mixing weights

The characteristic equation is $(E-d)E-t^2=0$, so

$$
E_{7\pm}=\frac{d\pm R}{2},\qquad R=\sqrt{d^2+4t^2}.
$$

Write an eigenstate as $\alpha|1\downarrow\rangle+\beta|0\uparrow\rangle$. The second row of the matrix gives $t\alpha=E\beta$, hence $\alpha/\beta=E/t$. The weight of $X,Y$ character is

$$
w=|\alpha|^2=\frac{E^2}{E^2+t^2}.
$$

The product of the eigenvalues is the determinant, $E_{7+}E_{7-}=-t^2$. For the upper state the denominator is therefore $E_{7+}^2-E_{7+}E_{7-}=E_{7+}R$. For the lower it is $E_{7-}^2-E_{7+}E_{7-}=-E_{7-}R$. Therefore

$$
w_+=\frac{E_{7+}}R=\frac12\left(1+\frac dR\right),\qquad
w_-=-\frac{E_{7-}}R=\frac12\left(1-\frac dR\right).
$$

They add up to one because the two states share one unit of $|1\downarrow\rangle$.

### Which doublet is A?

Removing an electron from a higher valence level costs less photon energy, so A starts from the highest level. Let $q(E)=E^2-dE-t^2=(E-E_{7+})(E-E_{7-})$. Since $E_9-d=2\Delta_{so}/3$,

$$
q(E_9)=\left(\Delta_{cr}+\frac{\Delta_{so}}3\right)\frac{2\Delta_{so}}3-\frac{2\Delta_{so}^2}{9}
=\frac23\Delta_{cr}\Delta_{so}.
$$

For $\Delta_{cr}>0$ this is positive, so $E_9$ lies outside the interval between the $\Gamma_7$ levels. It is also positive, whereas $E_{7-}$ is negative, so it lies above both. The order is then A $=\Gamma_9$, B $=\Gamma_{7+}$, C $=\Gamma_{7-}$. For $\Delta_{cr}<0$, $q(E_9)$ is negative and $\Gamma_9$ lies between the two $\Gamma_7$ levels, so A becomes a $\Gamma_7$ transition. The estimate's assignment needs a positive crystal field.

### Strengths

Take light along $x$. The amplitude of $X$ in $|{\pm1}\rangle$ has squared modulus $1/2$, and $\mathbf p$ does not change the spin. Each of the two $\Gamma_9$ states contributes $1/2$ to the double sum; the prefactor $1/2$ leaves $f_\perp=1/2$. Each $\Gamma_7$ state contributes $w/2$, and the same count gives $f_\perp=w/2$.

For light along $z$, only $|0\rangle$ contributes. Each $\Gamma_7$ state gives $|\beta|^2=1-w$, and $\Gamma_9$ gives zero. For $\Delta_{cr}>0$ the answer is

$$
\begin{aligned}
\text{A}:&\quad f_\perp=\tfrac12, & f_\parallel&=0,\\
\text{B}:&\quad f_\perp=\tfrac12w_+, & f_\parallel&=1-w_+=w_-,\\
\text{C}:&\quad f_\perp=\tfrac12w_-, & f_\parallel&=1-w_-=w_+ .
\end{aligned}
$$

Because $w_++w_-=1$, each polarization sums to one. Mixing redistributes strength among the lines but does not create it.

The zero for A is stronger than the quasi-cubic assumption. Under the threefold rotation, states with $J_z=\pm3/2$ acquire the factor $-1$, while the conduction states with $J_z=\pm1/2$ acquire $e^{\mp i\pi/3}$. Since $p_z$ is unchanged, it cannot connect them. This argument holds for dipole transitions at $k=0$ in a crystal that keeps the threefold axis.

If the polarization makes an angle $\theta$ with $c$, its parallel part takes $|0\uparrow\rangle$ to a spin-up conduction state, while its perpendicular part takes $|1\downarrow\rangle$ to a spin-down state. The final states are orthogonal, so there is no interference:

$$
f(\theta)=f_\parallel\cos^2\theta+f_\perp\sin^2\theta .
$$

### Two limits

With no crystal field, $d=-\Delta_{so}/3$ and $R^2=\Delta_{so}^2/9+8\Delta_{so}^2/9=\Delta_{so}^2$. Hence $w_+=1/3$ and $w_-=2/3$. Levels A and B merge, with total perpendicular strength $1/2+1/6=2/3$ and total parallel strength $0+2/3=2/3$. The split-off level has $1/3$ in both cases. The response is isotropic, as it must be in a cubic model.

With weak spin-orbit coupling and $\Delta_{cr}>0$, $R\approx d+2t^2/d$, so

$$
w_-\approx\frac{t^2}{d^2}\approx\frac{2\Delta_{so}^2}{9\Delta_{cr}^2}.
$$

It vanishes as $\Delta_{so}\to0$: A and B then share the perpendicular strength equally and C takes all the parallel strength. For the GaN values the last expression would give 0.64, which is not small. This expansion is unsuitable here.

## Numbers for GaN

The inputs give

$$
d=10-\frac{17}{3}=4.33\ \text{meV},\qquad
t=\frac{\sqrt2\times17}{3}=8.01\ \text{meV},
$$

$$
R=\sqrt{4.33^2+4\times8.01^2}=16.60\ \text{meV}.
$$

The levels are $E_9=15.67$, $E_{7+}=10.47$ and $E_{7-}=-6.13$ meV. The A–B splitting is 5.20 meV and the B–C splitting is $R=16.60$ meV. Adding the depth of each level below $E_9$ to 3.50 eV places A, B and C at 3.500, 3.505 and 3.522 eV. The wavelengths are near 354 nm for A and B and 352 nm for C.

The weight is $w_+=10.47/16.60=0.63$, so $w_-=0.37$. The strengths are

| Transition | $f_\perp$ | $f_\parallel$ |
|---|---:|---:|
| A | 0.50 | 0 |
| B | 0.32 | 0.37 |
| C | 0.18 | 0.63 |

To restore a dimensional scale, multiply by the Kane energy $2|P|^2/m_0$, where $m_0$ is the free-electron mass. A rough value of 15 eV gives 7.5, 4.7 and 2.8 eV for perpendicular light, and 0, 5.5 and 9.5 eV for parallel light. These are momentum strengths. An absorption coefficient also requires the density of transitions and the electron–hole interaction.

### Can the splittings identify the parameters?

For $\Delta_{cr}>0$, the factors of $q(E_9)$ are the A–B and A–C splittings. Thus

$$
E_{AB}E_{AC}=\frac23\Delta_{cr}\Delta_{so},\qquad
E_{AB}+E_{AC}=2E_9-d=\Delta_{cr}+\Delta_{so}.
$$

Both expressions are unchanged when $\Delta_{cr}$ and $\Delta_{so}$ are exchanged. With a positive crystal field, the measured splittings would therefore allow either $(10,17)$ or $(17,10)$ meV within this model. A negative crystal field, with parameters near $(-7.0,18.4)$ meV, gives the same splittings, but its A line is a $\Gamma_7$ transition and absorbs parallel light with strength 0.80.

The strengths also separate the two cases with a positive crystal field. For the exchanged pair, $d=17-10/3=13.67$ meV while $R$ stays at 16.60 meV, so $w_+=0.91$. The parallel strength of B falls from 0.37 to 0.09, and that of C rises from 0.63 to 0.91. Polarization supplies information that the line positions lack.

## Comparison of estimate and solution

The estimate obtained the strengths of A correctly: the pure state cannot mix, and for $\Delta_{cr}>0$ it is indeed the highest level. Its B–C splitting of 11.3 meV is about 32% below the solution. It missed the factor $\sqrt2$ in the coupling and the initial separation $d$.

Equal mixing gives B a perpendicular strength of 0.25, about 21% below the solved value, and C the same strength, about 35% above it. For parallel light the errors are reversed: B is 35% too high and C 21% too low. The cause is $d>0$, which leaves more $X,Y$ character in the upper $\Gamma_7$ state.

The equal-mixing picture becomes quantitative with one correction. For $|d|\ll2t$, $R\approx2t$ and

$$
w_+\approx\frac12\left(1+\frac d{2t}\right)
=\frac12\left(1+\frac{4.33}{16.03}\right)=0.635,
$$

compared with 0.6305 from the full expression. The useful small parameter is $d/2t=0.27$, not $\Delta_{so}/\Delta_{cr}$.

## What changes in a real layer

The chosen splittings are in the rough range used for GaN, but $\Delta_{cr}=10$ meV is at its low end. Published values extend to about 20 meV and beyond, and the table of strengths holds only for the chosen pair. They are only of order 10 meV, so perturbations of a few meV matter. Strain is a strong one. Equal in-plane strain keeps the hexagonal symmetry; apart from a common shift, it adds

$$
\theta_\epsilon=D_3\epsilon_{zz}+D_4(\epsilon_{xx}+\epsilon_{yy})
$$

to $\Delta_{cr}$. A stress-free $c$-plane surface requires $\epsilon_{zz}=-2(C_{13}/C_{33})\epsilon_{xx}$. Take 0.10% compression and the rough values $C_{13}/C_{33}=0.26$, $D_3=6$ eV and $D_4=-3$ eV. Then $\epsilon_{zz}=0.052\%$ and $\theta_\epsilon=3.12+6.00=9.12$ meV, almost doubling the crystal field. With $\Delta_{so}$ held fixed, the parallel strength of B drops from 0.37 to 0.18 and that of C rises from 0.63 to 0.82. A strength measured on a strained layer should therefore not be assigned to unstrained GaN.

The two departures from the quasi-cubic assumptions considered next change the parallel strengths less than this strain does. The second one still raises C by 0.13, against 0.19 from the strain, and a 15% momentum anisotropy would exceed the strain effect. Raising only the transverse spin-orbit constant by 20% changes the parallel strength of B from 0.37 to 0.39. If the parallel momentum is 10% larger than the perpendicular one, both nonzero parallel strengths increase by the factor $1.1^2=1.21$, but their ratio is unchanged.

Excitons pose a deeper limitation. Suppose first that all electron–hole pairs have the same 1s envelope, and that exchange raises spin-singlet pairs by a rough $J=1$ meV. Light creates singlets, and the bright pair belonging to line $j$ has amplitude $\sqrt{f_j}$ in the optically created state. Exchange therefore couples lines $i$ and $j$ by $J\sqrt{f_if_j}$. First-order perturbation theory reduces the amplitude of the lowest line, giving

$$
f_A'\approx f_A\left[1-2J\left(\frac{f_B}{E_{AB}}+\frac{f_C}{E_{AC}}\right)\right]
=0.50\,(1-0.138)=0.43
$$

for perpendicular light. Diagonalizing all twelve pair states also gives 0.43 for A, with 0.37 for B and 0.20 for C. Even this small exchange energy removes about 14% of the A strength. Most of the loss comes from B, which is only 5.2 meV away and supplies 0.121 of the 0.138.

The common envelope is itself doubtful. Rough masses of $0.20m_0$ and $1.0m_0$ and a permittivity of 9.5 give a hydrogenic binding energy of 25 meV and a radius $a=3.0$ nm. With these masses the binding exceeds the entire A–C splitting. Away from $k=0$, the valence Hamiltonian also couples $|1\rangle$ to $|{-1}\rangle$ with magnitude $|A_5|\hbar^2k_\perp^2/2m_0$. For a 1s state the mean $k_\perp^2$ is $2/(3a^2)$; with a rough $|A_5|=3$ the coupling scale is 8.4 meV, again larger than the A–B splitting. The coupling varies as $(k_x\pm ik_y)^2$ and averages to zero within the 1s envelope, so it acts through other envelopes. The 8.4 meV is thus a warning about scale, not a calculated shift or change of strength. Those other envelopes lie higher by an energy of the order of the binding energy, so the binding energy rather than the A–B splitting sets the denominator, and the effect on the A and B lines can be small. The C line is more exposed. At 21.8 meV above A it falls among the excited states and near the ionization edge of the A exciton, and it can share its strength with them. Both energies also depend on the hole mass, which in GaN varies strongly with direction. An average hole mass near $0.36m_0$ would lower the binding to about 19 meV and the coupling scale to about 5 meV, still comparable with the A–C and A–B splittings.

At room temperature a rough linewidth of 20 meV is about four times the A–B splitting, so separate A and B strengths could not be read directly from such a spectrum. By contrast, if spin-orbit coupling between conduction and valence states is taken to be of size $t$, its mixing amplitude is about $t/E_A=0.002$. For these inputs, strain, excitonic mixing and linewidth are the more serious concerns. The numerical output below lists the main values used here.

## Computed values

```
GaN inputs are rough typical values; lists run A, B, C
Dcr = 10.0 meV, Dso = 17.0 meV
A transition = 3.50 eV, Kane energy = 15.0 eV
d = 4.333 meV, t = 8.014 meV, R = 16.603 meV
valence energies E9, E7+, E7- (meV): 15.667, 10.468, -6.135
splittings: A-B 5.198, B-C 16.603, A-C 21.802 meV
Lz=+/-1 weight (no unit): 1.0000, 0.6305, 0.3695
Lz=0 weight (no unit): 0.0000, 0.3695, 0.6305
transition energies (eV): 3.5000, 3.5052, 3.5218
wavelengths (nm): 354.24, 353.72, 352.05
strength perp to c (units |P|^2): 0.5000, 0.3152, 0.1848
strength par to c (units |P|^2): 0.0000, 0.3695, 0.6305
Kane energy x strength, perp (eV): 7.50, 4.73, 2.77
Kane energy x strength, par (eV): 0.00, 5.54, 9.46
pair from splittings: 10.000 and 17.000 meV
exchanged Dcr,Dso: perp (units |P|^2): 0.5000, 0.4558, 0.0442
exchanged Dcr,Dso: par (units |P|^2): 0.0000, 0.0884, 0.9116
Neglected effects (rough inputs)
in-plane strain = -0.10 %, D3 = 6.0 eV, D4 = -3.0 eV
C13/C33 = 0.26, axial strain = 0.052 %
strain shift of Dcr = 9.12 meV
strained A-B splitting = 7.597 meV
strained perp (units |P|^2): 0.5000, 0.4107, 0.0893
strained par (units |P|^2): 0.0000, 0.1785, 0.8215
transverse spin-orbit constant raised by 20 %:
  perp (units |P|^2): 0.5000, 0.3049, 0.1951
  par (units |P|^2): 0.0000, 0.3901, 0.6099
par strength factor if P_par is 10 % larger = 1.21
electron-hole exchange = 1.0 meV
with exchange: perp (units |P|^2): 0.4298, 0.3692, 0.2010
with exchange: par (units |P|^2): 0.0000, 0.3421, 0.6579
masses m_e = 0.20, m_h = 1.00 m0; permittivity 9.5
exciton binding = 25.1 meV, radius = 3.02 nm
valence parameter |A5| = 3.0 (no unit)
valence coupling at exciton k = 8.4 meV
linewidth at 300 K = 20 meV
A-B splitting / linewidth = 0.26
conduction-valence mixing t/E_A = 0.00229
```
